# Average Silicide Thickness on a Narrow Line with Side Supply: a program that tests the result

```python
"""
Side supply of nickel to a narrow silicon line.
Result under test: after complete uptake the average NiSi thickness is
    h = g * t * (1 + 2 L / w),
so that w = 100 nm and L = 50 nm give twice the thickness g * t.
  w : line width            L : collection distance beyond each edge
  t : nickel film thickness g : NiSi volume made per volume of nickel
Independent road: nickel diffuses sideways (coefficient D) and reacts over
the line (rate k); the silicide is accumulated in time, cell by cell.
lam = sqrt(D / k) is the distance nickel travels over the line.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import simpson
from scipy.linalg import expm

# Example inputs: lengths in nm, times in s
width, reach, film = 100.0, 50.0, 10.0
silicon_depth = 100.0
D, lam = 100.0, 20.0

# Rough unit-cell edges in nm, and formula units per cell
v_ni = 0.352**3 / 4
v_si = 0.543**3 / 8
v_nisi = 0.523 * 0.326 * 0.566 / 4
v_ni2si = 0.499 * 0.372 * 0.706 / 4
g = v_nisi / v_ni
si_per_ni = v_si / v_ni
g_rich = v_ni2si / (2 * v_ni)

# The same volume factor from rough mass densities (g/cm3) and molar masses
mass_ni, mass_si = 58.69, 28.09
v_ni_mass = mass_ni / (8.9 * N_A) * 1e21
v_nisi_mass = (mass_ni + mass_si) / (5.9 * N_A) * 1e21
g_mass = v_nisi_mass / v_ni_mass
assert abs(g_mass / g - 1) < 0.03  # densities and edges are rough


def simulate(w, L, length, total_time, dt=0.1, dx=0.5):
    """Half of the symmetric cross-section, with no flux at either end.
    Returns cell centres over the line, the history of the reaction rate
    there, and the history of the unreacted fraction of all nickel."""
    n = int(round((w / 2 + L) / dx))
    n_line = int(round(w / 2 / dx))
    rate = D / length**2
    A = np.zeros((n, n))
    for i in range(n - 1):
        A[i, i] -= D / dx**2
        A[i, i + 1] += D / dx**2
        A[i + 1, i + 1] -= D / dx**2
        A[i + 1, i] += D / dx**2
    A[np.arange(n_line), np.arange(n_line)] -= rate
    step = expm(A * dt)
    c = np.full(n, film)
    start = c.sum()
    rates, left = [rate * c[:n_line]], [1.0]
    for _ in range(int(round(total_time / dt))):
        c = step @ c
        rates.append(rate * c[:n_line])
        left.append(c.sum() / start)
    x = (np.arange(n_line) + 0.5) * dx
    return x, np.array(rates), np.array(left)


def supply_ratio(w, L):
    return 1 + 2 * L / w


def local_ratio(x, w, L, length):
    return 1 + L / length * np.cosh(x / length) / np.sinh(w / (2 * length))


# Average after complete uptake, for several geometries and travel lengths
cases = [(100, 50, 20), (100, 50, 40), (100, 25, 20), (60, 50, 15),
         (100, 0, 20)]
simulated = []
for w, L, length in cases:
    x, rates, left = simulate(w, L, length, 600.0)
    reacted = simpson(rates, dx=0.1, axis=0)
    ratio = reacted.mean() / film
    simulated.append(ratio)
    assert left[-1] < 1e-4
    assert abs(ratio / supply_ratio(w, L) - 1) < 2e-3
    # Local profile; tolerance covers the finite cell size
    profile = local_ratio(x, w, L, length)
    assert np.max(np.abs(reacted / film / profile - 1)) < 5e-3

# Doubling, measured against the line without side supply
doubling = simulated[0] / simulated[-1]
assert abs(doubling - 2) < 4e-3

# Partial uptake at finite anneal times
x, rates, left = simulate(width, reach, lam, 240.0)
partial = []
for time in (30, 60, 120, 240):
    m = int(round(time / 0.1))
    ratio = simpson(rates[:m + 1], dx=0.1, axis=0).mean() / film
    expected = supply_ratio(width, reach) * (1 - left[m])
    assert abs(ratio / expected - 1) < 2e-3
    partial.append((time, left[m], ratio))

# Worked example
ratio = supply_ratio(width, reach)
h_alone = g * film
h_full = g * film * ratio
si_alone = si_per_ni * film
si_full = si_alone * ratio
edge = local_ratio(width / 2, width, reach, lam)
centre = local_ratio(0.0, width, reach, lam)
h_rich = g_rich * film * ratio
assert si_alone * edge < silicon_depth  # silicon suffices even at the edge

print(f"Line width w: {width:.0f} nm")
print(f"Collection distance L per edge: {reach:.0f} nm")
print(f"Nickel film thickness t: {film:.0f} nm")
print(f"Available silicon depth: {silicon_depth:.0f} nm")
print(f"Volume per Ni atom in Ni: {v_ni:.4f} nm^3")
print(f"Volume per Si atom in Si: {v_si:.4f} nm^3")
print(f"Volume per NiSi unit: {v_nisi:.4f} nm^3")
print(f"Volume per Ni2Si unit: {v_ni2si:.4f} nm^3")
print(f"NiSi made per nm of Ni, g: {g:.2f} nm")
print(f"Same factor from mass densities: {g_mass:.2f} nm")
print(f"Si consumed per nm of Ni: {si_per_ni:.2f} nm")
print(f"Ni2Si made per nm of Ni: {g_rich:.2f} nm")
print(f"Ni cross-section above line: {film * width:.0f} nm^2")
print(f"Ni cross-section collected: {film * (width + 2 * reach):.0f} nm^2")
print(f"Equivalent Ni thickness on line: {film * ratio:.0f} nm")
print(f"Supply ratio 1 + 2L/w: {ratio:.2f} (no unit)")
print(f"NiSi thickness, no side supply: {h_alone:.1f} nm")
print(f"Average NiSi thickness, full uptake: {h_full:.1f} nm")
print(f"Si consumed, no side supply: {si_alone:.1f} nm")
print(f"Average Si consumed, full uptake: {si_full:.1f} nm")
print("Simulated average thickness ratio (no unit):")
for (w, L, length), value in zip(cases, simulated):
    print(f"  w={w} nm, L={L} nm, lam={length} nm: {value:.3f}")
print(f"Model coefficient D: {D:.0f} nm^2/s")
print(f"Model travel length lam: {lam:.0f} nm")
print(f"Model reaction rate k: {D / lam**2:.2f} 1/s")
print(f"Local ratio at edge: {edge:.2f} (no unit)")
print(f"Local ratio at centre: {centre:.2f} (no unit)")
print(f"NiSi thickness at edge: {h_alone * edge:.1f} nm")
print(f"NiSi thickness at centre: {h_alone * centre:.1f} nm")
print(f"Si consumed at edge: {si_alone * edge:.1f} nm")
print("Anneal time, unreacted Ni, average thickness ratio:")
for time, rest, value in partial:
    print(f"  {time} s: {100 * rest:.2f} %, ratio {value:.2f}")
print(f"Thickness if line stays Ni2Si: {h_rich:.1f} nm")
print(f"Its ratio to NiSi reference: {h_rich / h_alone:.2f} (no unit)")
print("ALL CHECKS PASSED")
```

It prints:

```
Line width w: 100 nm
Collection distance L per edge: 50 nm
Nickel film thickness t: 10 nm
Available silicon depth: 100 nm
Volume per Ni atom in Ni: 0.0109 nm^3
Volume per Si atom in Si: 0.0200 nm^3
Volume per NiSi unit: 0.0241 nm^3
Volume per Ni2Si unit: 0.0328 nm^3
NiSi made per nm of Ni, g: 2.21 nm
Same factor from mass densities: 2.23 nm
Si consumed per nm of Ni: 1.84 nm
Ni2Si made per nm of Ni: 1.50 nm
Ni cross-section above line: 1000 nm^2
Ni cross-section collected: 2000 nm^2
Equivalent Ni thickness on line: 20 nm
Supply ratio 1 + 2L/w: 2.00 (no unit)
NiSi thickness, no side supply: 22.1 nm
Average NiSi thickness, full uptake: 44.3 nm
Si consumed, no side supply: 18.4 nm
Average Si consumed, full uptake: 36.7 nm
Simulated average thickness ratio (no unit):
  w=100 nm, L=50 nm, lam=20 nm: 2.000
  w=100 nm, L=50 nm, lam=40 nm: 2.000
  w=100 nm, L=25 nm, lam=20 nm: 1.500
  w=60 nm, L=50 nm, lam=15 nm: 2.667
  w=100 nm, L=0 nm, lam=20 nm: 1.000
Model coefficient D: 100 nm^2/s
Model travel length lam: 20 nm
Model reaction rate k: 0.25 1/s
Local ratio at edge: 3.53 (no unit)
Local ratio at centre: 1.41 (no unit)
NiSi thickness at edge: 78.2 nm
NiSi thickness at centre: 31.3 nm
Si consumed at edge: 64.9 nm
Anneal time, unreacted Ni, average thickness ratio:
  30 s: 16.00 %, ratio 1.68
  60 s: 3.70 %, ratio 1.93
  120 s: 0.20 %, ratio 2.00
  240 s: 0.00 %, ratio 2.00
Thickness if line stays Ni2Si: 30.0 nm
Its ratio to NiSi reference: 1.36 (no unit)
ALL CHECKS PASSED
```
